**Spin density from spin-free densities: tests and a triplet example**

For an N-electron state of total spin S, the spin density matrix of the component Ms = S is Q = [(2 − N/2) D − X]/(S + 1). Here D is the spin-free one-particle density, and X_pq = Σ_r Γ_pr,rq is the exchange contraction of the spin-free two-particle density Γ. The program builds explicit fermion matrices in four orbitals and asserts the formula for ten random complex spin eigenstates, with a largest error of 6.1e-16. It also asserts the operator form of X, the spin-flip averages, the independence of D and Γ from Ms, the M/S scaling of the spin density and the rule for a closed-shell core. A doublet with 10 % quartet weight shows the failure for impure spin: the formula gives a trace of 1.40 instead of 1. For triplet CH2 (6-31G, frozen-core full CI), densities from the Ms = 0 vector reproduce the directly computed Ms = 1 spin density to 6e-08. The recovered matrix has negative eigenvalues, and its Mulliken spin population on each hydrogen is −0.11, against 0.01 in ROHF.

## Program and output

```python
"""
Result under test: for an N-electron state of total spin S with Ms = S,
    Q = [(2 - N/2) D - X] / (S + 1)
D[p,q]       = sum_s  <a+_ps a_qs>                 spin-free one-particle density
G[p,q,r,s]   = sum_tu <a+_pt a+_ru a_su a_qt>      spin-free two-particle density
X[p,q]       = sum_r G[p,r,r,q]                    exchange contraction
Q[p,q]       = <a+_pA a_qA> - <a+_pB a_qB>         spin density (A = up, B = down)
N and S are themselves taken from the traces of D and X.
Part 1 uses explicit fermion matrices; part 2 uses full CI for triplet CH2.
"""
import numpy as np
from pyscf import gto, scf, mcscf, fci

rng = np.random.default_rng(7)


def recover(D, G, spin=None):
    """Spin density of the Ms = S component from spin-free densities."""
    N = np.trace(D).real
    X = np.einsum('prrq->pq', G)
    s_squared = ((2 - N / 2) * N - np.trace(X).real) / 2
    if spin is None:
        spin = (-1 + np.sqrt(1 + 4 * max(s_squared, 0.0))) / 2
    return ((2 - N / 2) * D - X) / (spin + 1), X, s_squared


# ---------- Part 1: explicit fermion matrices in four orbitals ----------
n_orb = 4
n_so = 2 * n_orb
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(j):
    matrix = np.eye(1)
    for k in range(n_so):
        factor = parity if k < j else (lower if k == j else np.eye(2))
        matrix = np.kron(matrix, factor)
    return matrix


a = np.array([[annihilator(2 * p + s) for s in range(2)]
              for p in range(n_orb)])
dim = a.shape[-1]
one = np.eye(dim)
number = [sum(a[p, s].T @ a[p, s] for p in range(n_orb)) for s in range(2)]
S_plus = sum(a[p, 0].T @ a[p, 1] for p in range(n_orb))
S_minus = S_plus.T
S_z = (number[0] - number[1]) / 2
S_sq = S_minus @ S_plus + S_z @ S_z + S_z
occ_first = sum(a[0, s].T @ a[0, s] for s in range(2))


def random_high_spin(N, S, filled_core=False):
    """Random complex state with N electrons, spin S and Ms = S."""
    dN = number[0] + number[1] - N * one
    dM = S_z - S * one
    penalty = dN @ dN + dM @ dM + S_minus @ S_plus
    if filled_core:
        dc = occ_first - 2 * one
        penalty = penalty + dc @ dc
    w, v = np.linalg.eigh(penalty)
    space = v[:, w < 1e-9]
    assert space.shape[1] > 0
    c = rng.normal(size=space.shape[1]) + 1j * rng.normal(size=space.shape[1])
    psi = space @ c
    return psi / np.linalg.norm(psi)


def densities(psi):
    """Up and down one-particle densities and G, from the definitions."""
    v1 = np.einsum('psxy,y->psx', a, psi)
    Ds = np.einsum('psx,qsx->spq', v1.conj(), v1)
    v2 = np.array([[[[a[r, t] @ v1[q, s] for t in range(2)]
                     for r in range(n_orb)] for s in range(2)]
                   for q in range(n_orb)])
    m = v2.transpose(1, 3, 0, 2, 4).reshape(4, n_orb**2, dim)
    G = sum(b.conj() @ b.T for b in m).reshape((n_orb,) * 4)
    return Ds[0], Ds[1], G.transpose(0, 2, 1, 3)


cases = [(2, 0), (2, 1), (3, 0.5), (3, 1.5), (4, 0), (4, 1), (4, 2),
         (5, 0.5), (5, 1.5), (6, 1)]
worst = 0.0
for N, S in cases:
    psi = random_high_spin(N, S)
    Da, Db, G = densities(psi)
    D = Da + Db
    Q, X, s2 = recover(D, G)
    assert abs(s2 - S * (S + 1)) < 1e-9
    worst = max(worst, np.abs(Q - (Da - Db)).max())

    # contraction written with total-spin operators, and spin-flip averages
    def average(p, s, middle, q, t):
        return np.vdot(a[p, s] @ psi, middle @ (a[q, t] @ psi))

    T = [[number[0], S_plus], [S_minus, number[1]]]
    for p in range(n_orb):
        for q in range(n_orb):
            total = -sum(average(p, s, T[t][s], q, t)
                         for s in range(2) for t in range(2))
            assert abs(total - X[p, q]) < 1e-10
            assert abs(average(p, 0, S_minus, q, 1) + Db[p, q]) < 1e-10
            assert abs(average(p, 1, S_plus, q, 0) + Db[p, q]) < 1e-10

    # the lower components of the same multiplet
    phi, M = psi, S
    while M > -S + 0.1:
        phi = S_minus @ phi
        phi = phi / np.linalg.norm(phi)
        M -= 1
        Ea, Eb, F = densities(phi)
        assert np.abs(Ea + Eb - D).max() < 1e-10
        assert np.abs(F - G).max() < 1e-10
        assert np.abs((Ea - Eb) - M / S * (Da - Db)).max() < 1e-10
assert worst < 1e-9
print("Random spin eigenstates tested:", len(cases))
print(f"Largest error of recovered Q: {worst:.1e}")

# closed-shell core: active densities with the active electron number
Da, Db, G = densities(random_high_spin(5, 0.5, filled_core=True))
act = slice(1, n_orb)
Q_act, _, s2 = recover((Da + Db)[act, act], G[act, act, act, act])
Q_all, _, _ = recover(Da + Db, G)
assert abs(s2 - 0.75) < 1e-9
assert np.abs(Q_act - (Da - Db)[act, act]).max() < 1e-9
assert np.abs(Q_all[act, act] - Q_act).max() < 1e-9
assert np.abs(Q_all[0]).max() < 1e-9

# two electrons in two orbitals: triplet and open-shell singlet, both Ms = 0
vacuum = one[0]
up_down = a[0, 0].T @ a[1, 1].T @ vacuum
down_up = a[0, 1].T @ a[1, 0].T @ vacuum
print("Two electrons in orbitals a,b, Ms = 0:")
for name, sign, target in (("triplet", 1, 1.0), ("singlet", -1, 0.0)):
    psi = (up_down + sign * down_up) / np.sqrt(2)
    Da, Db, G = densities(psi)
    Q, X, s2 = recover(Da + Db, G)
    assert abs(s2 - psi @ S_sq @ psi) < 1e-10
    assert np.abs(Q[:2, :2] - target * np.eye(2)).max() < 1e-10
    print(f" {name}: D_aa={(Da + Db)[0, 0]:.3f} X_aa={X[0, 0]:.3f}"
          f" S(S+1)={abs(s2):.3f} Q_aa={abs(Q[0, 0]):.3f}")

# impure spin: doublet with some quartet admixed, both with Ms = 1/2
quartet_weight = 0.10
doublet = random_high_spin(3, 0.5)
quartet = S_minus @ random_high_spin(3, 1.5)
quartet = quartet / np.linalg.norm(quartet)
psi = (np.sqrt(1 - quartet_weight) * doublet
       + np.sqrt(quartet_weight) * quartet)
Da, Db, G = densities(psi)
Q, X, s2 = recover(Da + Db, G, spin=0.5)
s2_direct = np.vdot(psi, S_sq @ psi).real
assert abs(s2 - s2_direct) < 1e-9
assert abs(np.trace(Q).real - 2 * s2_direct / 1.5) < 1e-9
assert np.abs(Q - (Da - Db)).max() > 0.01
print(f"Impure doublet, quartet weight: {quartet_weight:.2f}")
print(f" <S^2> = {s2_direct:.4f}")
print(f" trace of Q from formula (S=1/2): {np.trace(Q).real:.4f}")
print(f" true trace of Q: {np.trace(Da - Db).real:.4f}")

# ---------- Part 2: triplet CH2, frozen-core full CI ----------
bond, angle = 1.08, 134.0
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[['C', (0, 0, 0)], ['H', (0, y, z)], ['H', (0, -y, z)]],
            basis='6-31g', spin=2, verbose=0)
mf = scf.ROHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
order = np.argsort(-mf.mo_occ, kind='stable')
mo = mf.mo_coeff[:, order]
n_act = mo.shape[1] - 1
cas = mcscf.CASCI(mf, n_act, (4, 2))
h1, e_core = cas.get_h1eff(mo)
eri = cas.get_h2eff(mo)


def solve(nelec, guess=None):
    solver = fci.direct_spin1.FCISolver()
    solver.verbose = 0
    solver.conv_tol = 1e-12
    solver.max_cycle = 200
    energy, vector = solver.kernel(h1, eri, n_act, nelec, ci0=guess,
                                   ecore=e_core)
    return solver, energy, vector


high, E1, c1 = solve((4, 2))
n_str = fci.cistring.num_strings(n_act, 3)
guess = np.zeros((n_str, n_str))
guess[0, 1], guess[1, 0] = np.sqrt(0.5), -np.sqrt(0.5)
zero, E0, c0 = solve((3, 3), guess)
ss1 = fci.spin_op.spin_square(c1, n_act, (4, 2))[0]
ss0 = fci.spin_op.spin_square(c0, n_act, (3, 3))[0]
assert abs(ss1 - 2) < 1e-6 and abs(ss0 - 2) < 1e-6
assert abs(E1 - E0) < 1e-8

Da1, Db1 = high.make_rdm1s(c1, n_act, (4, 2))
Q_direct = Da1 - Db1
Da0, Db0 = zero.make_rdm1s(c0, n_act, (3, 3))
D0, G0 = zero.make_rdm12(c0, n_act, (3, 3))
Q_rec, X0, s2 = recover(D0, G0)
deviation = np.abs(Q_rec - Q_direct).max()
assert np.abs(Da0 - Db0).max() < 2e-5
assert abs(s2 - 2) < 1e-6
assert deviation < 2e-5      # limited by convergence of the two CI vectors

print(f"CH2: bond {bond:.2f} angstrom, angle {angle:.0f} deg, 6-31G")
print(f"Active electrons {np.trace(D0):.0f}, active orbitals {n_act}")
print(f"ROHF energy: {mf.e_tot:.6f} hartree")
print(f"CI energy, Ms=1: {E1:.8f} hartree")
print(f"CI energy, Ms=0: {E0:.8f} hartree")
print(f"Trace of X (Ms=0 vector): {np.trace(X0):.6f}")
print(f"S(S+1) from the traces: {s2:.6f}")
print(f"Largest |spin density|, Ms=0: {np.abs(Da0 - Db0).max():.0e}")
print("Diagonals: D, X from Ms=0; Q recovered; Q direct, Ms=1")
for p in range(6):
    print(f" orb {p + 1} (ROHF occ {mf.mo_occ[order][p + 1]:.0f}):"
          f" {D0[p, p]:.5f} {X0[p, p]:.5f}"
          f" {Q_rec[p, p]:.5f} {Q_direct[p, p]:.5f}")
print(f"Largest |Q recovered - Q direct|: {deviation:.0e}")
print(f"Trace of recovered Q: {np.trace(Q_rec):.6f}")
eig = np.linalg.eigvalsh((Q_rec + Q_rec.T) / 2)
print(f"Two largest eigenvalues of Q: {eig[-1]:.5f} {eig[-2]:.5f}")
print(f"Most negative eigenvalue of Q: {eig[0]:.5f}")
print(f"Sum of negative eigenvalues of Q: {eig[eig < 0].sum():.5f}")

overlap = mol.intor('int1e_ovlp')
slices = mol.aoslice_by_atom()[:, 2:4]


def spin_populations(Q_ao):
    per_ao = np.einsum('ij,ji->i', Q_ao, overlap)
    return [per_ao[i:j].sum() for i, j in slices]


pop_ci = spin_populations(mo[:, 1:] @ Q_rec @ mo[:, 1:].T)
dm = np.asarray(mf.make_rdm1())
pop_hf = spin_populations(dm[0] - dm[1])
assert abs(sum(pop_ci) - 2) < 1e-5 and abs(sum(pop_hf) - 2) < 1e-8
print("Mulliken spin populations (electrons), C and each H:")
print(f" CI, recovered Q: {pop_ci[0]:.4f} {pop_ci[1]:.4f}")
print(f" ROHF:            {pop_hf[0]:.4f} {pop_hf[1]:.4f}")
print("all good")
```

Printed output:

```
Random spin eigenstates tested: 10
Largest error of recovered Q: 6.1e-16
Two electrons in orbitals a,b, Ms = 0:
 triplet: D_aa=1.000 X_aa=-1.000 S(S+1)=2.000 Q_aa=1.000
 singlet: D_aa=1.000 X_aa=1.000 S(S+1)=0.000 Q_aa=0.000
Impure doublet, quartet weight: 0.10
 <S^2> = 1.0500
 trace of Q from formula (S=1/2): 1.4000
 true trace of Q: 1.0000
CH2: bond 1.08 angstrom, angle 134 deg, 6-31G
Active electrons 6, active orbitals 12
ROHF energy: -38.906786 hartree
CI energy, Ms=1: -38.98011095 hartree
CI energy, Ms=0: -38.98011095 hartree
Trace of X (Ms=0 vector): -10.000000
S(S+1) from the traces: 2.000000
Largest |spin density|, Ms=0: 3e-14
Diagonals: D, X from Ms=0; Q recovered; Q direct, Ms=1
 orb 1 (ROHF occ 2): 1.97185 -1.98871 0.00843 0.00843
 orb 2 (ROHF occ 2): 1.96758 -1.97278 0.00260 0.00260
 orb 3 (ROHF occ 1): 0.99421 -2.96980 0.98780 0.98780
 orb 4 (ROHF occ 1): 0.99403 -2.96512 0.98555 0.98555
 orb 5 (ROHF occ 0): 0.01930 -0.02311 0.00191 0.00191
 orb 6 (ROHF occ 0): 0.01288 -0.01551 0.00131 0.00131
Largest |Q recovered - Q direct|: 6e-08
Trace of recovered Q: 2.000000
Two largest eigenvalues of Q: 0.98832 0.98555
Most negative eigenvalue of Q: -0.07917
Sum of negative eigenvalues of Q: -0.13588
Mulliken spin populations (electrons), C and each H:
 CI, recovered Q: 2.2267 -0.1134
 ROHF:            1.9715 0.0142
all good
```
